# The upper bound on evanescent heat transmission between reciprocal passive plates: a numerical check

```python
"""
Result under test: for two passive reciprocal plates across a vacuum gap d, an
evanescent channel (frequency w, in-plane wavevector k, polarisation s or p) has
  T = 4 Im r1 Im r2 exp(-2 kappa d) / |1 - r1 r2 exp(-2 kappa d)|^2,  0 <= T <= 1,
  1 - T = |1 - a conj(b)|^2 / |1 - a b|^2,  a, b = r1, r2 times exp(-kappa d).
kappa = sqrt(k^2 - w^2/c^2); r1, r2 = reflection amplitudes of the plates for
E_y (s) or H_y (p).  Heat flux = int dw/2pi (Theta1 - Theta2) int d2k/(2pi)^2 T,
Theta = mean thermal energy of an oscillator.  Time factor exp(-i w t).
The finite-element test uses units c = eps0 = mu0 = w = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar


def channel(r1, r2, x):
    """Evanescent transmission; x = kappa * gap."""
    e = np.exp(-2 * x)
    return 4 * r1.imag * r2.imag * e / abs(1 - r1 * r2 * e) ** 2


def layered_reflection(pol, k, layers):
    """Layers (thickness, eps_t, eps_n) from the gap inwards; the back wall
    has zero slope of the field.  Units w = c = 1."""
    kappa = np.sqrt(k * k - 1)
    y = 0
    for t, et, en in reversed(layers):
        q = np.sqrt(et * (k * k / en - 1)) if pol == "p" else np.sqrt(k * k - et)
        eta = q / et if pol == "p" else q
        th = np.tanh(q * t)
        y = eta * (y + eta * th) / (eta + y * th)
    return (kappa - y) / (kappa + y)


def noise_experiment(pol, k, gap, plate1, plate2, h):
    """Noise currents in each cell of plate 1; returns the power lost in plate 2
    and the squared field at the surface of plate 1, both per Theta*df."""
    stack = plate1[::-1] + [(gap, 1.0, 1.0)] + plate2
    counts = [int(round(s[0] / h)) for s in stack]
    et = np.repeat(np.array([s[1] for s in stack], complex), counts)
    en = np.repeat(np.array([s[2] for s in stack], complex), counts)
    n = len(et)
    n1 = sum(counts[:len(plate1)])
    n2 = n1 + counts[len(plate1)]
    D = (np.eye(n, n + 1, 1) - np.eye(n, n + 1)) / h
    M = (np.eye(n, n + 1, 1) + np.eye(n, n + 1)) / 2
    if pol == "p":
        K = D.T @ (D / et[:, None]) + M.T @ (M * (k * k / en - 1)[:, None])
        source = np.hstack([-(D.T / et)[:, :n1], -1j * k * (M.T / en)[:, :n1]])
        loss1 = np.concatenate([et[:n1].imag, en[:n1].imag])
        field = np.linalg.solve(K, source)
        ex = (D[n2:] @ field) / (1j * et[n2:, None])
        ez = -k * (M[n2:] @ field) / en[n2:, None]
        lost = et[n2:].imag @ abs(ex) ** 2 + en[n2:].imag @ abs(ez) ** 2
    else:
        K = D.T @ D + M.T @ (M * (k * k - et)[:, None])
        loss1 = et[:n1].imag
        field = np.linalg.solve(K, 1j * M.T[:, :n1])
        lost = et[n2:].imag @ abs(M[n2:] @ field) ** 2
    # current variance 8*loss/h per cell; dissipated power loss*|E|^2*h/2
    return np.array([4 * lost @ loss1, 8 / h * loss1 @ abs(field[n1]) ** 2])


# ---- algebraic identity behind the bound
ar, ai, br, bi = sp.symbols("ar ai br bi", real=True)
a_s, b_s = ar + sp.I * ai, br + sp.I * bi
a_c, b_c = ar - sp.I * ai, br - sp.I * bi
assert sp.expand((1 - a_s * b_s) * (1 - a_c * b_c) - 4 * ai * bi
                 - (1 - a_s * b_c) * (1 - a_c * b_s)) == 0

# ---- best partner of a given plate, found by blind search
a0 = 2.0 + 0.7j
best = minimize(lambda v: -channel(a0, complex(v[0], v[1]), 0.0), [0.1, 0.3],
                method="Nelder-Mead", options=dict(xatol=1e-9, fatol=1e-14))
assert abs(complex(*best.x) - 1 / np.conj(a0)) < 1e-4 and abs(best.fun + 1) < 1e-8

# ---- resistor noise 4 R Theta df keeps a weakly damped circuit at energy Theta
Q, beta = 1.0e4, 4.0


def magnetic(x):
    theta = np.expm1(beta) * x / np.expm1(beta * x)
    return Q / np.pi * theta * x * x / (x * x + Q * Q * (x * x - 1) ** 2)


edges = [0, 0.9, 0.999, 1, 1.001, 1.1, 20]
circuit = 2 * sum(quad(magnetic, lo, hi, limit=300)[0]
                  for lo, hi in zip(edges[:-1], edges[1:]))
assert abs(circuit - 1) < 5e-3
print(f"Circuit energy / Theta (quality factor {Q:.0f}): {circuit:.4f}")

# ---- direct noise-current calculation against the channel formula
k_test, gap_test = 3.0, 0.4
plate_a = [(0.5, -1.2 + 0.3j, -1.1 + 0.4j), (1.0, 2.0 + 0.5j, 3.0 + 0.8j)]
plate_b = [(1.5, -1.3 + 0.35j, -1.3 + 0.35j)]
kap = np.sqrt(k_test ** 2 - 1)
print(f"Noise-current test: k = {k_test} w/c, kappa*d = {kap*gap_test:.3f}")
for pol in "ps":
    r1 = layered_reflection(pol, k_test, plate_a)
    r2 = layered_reflection(pol, k_test, plate_b)
    e = np.exp(-2 * kap * gap_test)
    formula = np.array([channel(r1, r2, kap * gap_test),
                        4 * r1.imag / kap * abs((1 + r2 * e) / (1 - r1 * r2 * e)) ** 2])
    coarse = noise_experiment(pol, k_test, gap_test, plate_a, plate_b, 0.01)
    fine = noise_experiment(pol, k_test, gap_test, plate_a, plate_b, 0.005)
    direct = (4 * fine - coarse) / 3          # removes the h^2 grid error
    assert np.all(abs(direct / formula - 1) < 1e-3), (pol, direct, formula)
    print(f" {pol}: r1 = {r1:.3f}, r2 = {r2:.3f}, single-pass {4*r1.imag*r2.imag*e:.4g}")
    print(f" {pol}: T direct {direct[0]:.6g}, T formula {formula[0]:.6g}")
    print(f" {pol}: surface field^2 direct {direct[1]:.5g}, formula {formula[1]:.5g}")

# ---- worked example: rough phonon parameters of cubic silicon carbide
EPS_INF, E_LO, E_TO, GAMMA = 6.7, 120.0, 98.0, 0.6      # -, meV, meV, meV
T_HOT, T_COLD, GAP = 400.0, 300.0, 20.0                 # K, K, nm
MEV = 1e-3 * const.e
HBARC = const.hbar * const.c / MEV * 1e9                # meV nm
SIC = (E_LO, E_TO, GAMMA)


def permittivity(E, par):
    lo, to, g = par
    return EPS_INF * (lo ** 2 - E ** 2 - 1j * g * E) / (to ** 2 - E ** 2 - 1j * g * E)


def half_space(pol, kappa, k0, eps):
    q = np.sqrt(kappa ** 2 + k0 ** 2 - eps * k0 ** 2)
    y = q / eps if pol == "p" else q
    return (kappa - y) / (kappa + y)


rng = np.random.default_rng(1)
eps_r = rng.uniform(-20, 20, 20000) + 1j * 10 ** rng.uniform(-3, 1, 20000)
kap_r = 10 ** rng.uniform(-2, 2, 20000)
for pol in "ps":
    assert half_space(pol, kap_r, 1.0, eps_r).imag.min() > 0


def theta_difference(E):
    return E * MEV * (1 / np.expm1(E * MEV / (const.k * T_HOT))
                      - 1 / np.expm1(E * MEV / (const.k * T_COLD)))


def evanescent_flux(gap, par1, par2, refine=1):
    """Returns p flux, s flux (W/m2), peak energy (meV), largest and least T."""
    E = np.concatenate([np.linspace(5, 90, 150 * refine, endpoint=False),
                        np.linspace(90, 130, 1000 * refine, endpoint=False),
                        np.linspace(130, 300, 100 * refine)])
    x = np.geomspace(1e-3, 15, 900 * refine)
    kappa = x / gap
    sums, top, low = {"p": [], "s": []}, 0.0, 1.0
    for part in np.array_split(E, 15 * refine):
        e_col = part[:, None]
        k0 = e_col / HBARC
        for pol in "ps":
            t = channel(half_space(pol, kappa, k0, permittivity(e_col, par1)),
                        half_space(pol, kappa, k0, permittivity(e_col, par2)), x)
            top, low = max(top, t.max()), min(low, t.min())
            sums[pol].append(trapezoid(t * kappa ** 2, np.log(x), axis=1))
    weight = theta_difference(E) * MEV * 1e18 / (2 * np.pi * const.hbar) / (2 * np.pi)
    spec = {pol: weight * np.concatenate(sums[pol]) for pol in "ps"}
    return (trapezoid(spec["p"], E), trapezoid(spec["s"], E),
            E[np.argmax(spec["p"])], top, low)


def propagating_flux(gap):
    E = np.concatenate([np.linspace(2, 90, 300, endpoint=False),
                        np.linspace(90, 130, 800, endpoint=False),
                        np.linspace(130, 600, 400)])[:, None]
    k0, u = E / HBARC, np.linspace(0.002, 1, 250)
    total = 0
    for pol in "ps":
        r = half_space(pol, -1j * k0 * u, k0, permittivity(E, SIC))
        t = (1 - abs(r) ** 2) ** 2 / abs(1 - r * r * np.exp(2j * k0 * u * gap)) ** 2
        assert t.max() < 1 + 1e-9
        total = total + trapezoid(t * u, u, axis=1)
    spec = theta_difference(E[:, 0]) * total * k0[:, 0] ** 2
    return trapezoid(spec, E[:, 0]) * MEV * 1e18 / (4 * np.pi ** 2 * const.hbar)


print(f"SiC model (rough): eps_inf {EPS_INF}, LO {E_LO} meV, TO {E_TO} meV, "
      f"damping {GAMMA} meV")
print(f"Plates at {T_HOT:.0f} K and {T_COLD:.0f} K, gap {GAP:.0f} nm")
E_s = brentq(lambda E: permittivity(E, SIC).real + 1, 110, 119.5)
eps_s = permittivity(E_s, SIC)


def r_s(x):
    return half_space("p", x / GAP, E_s / HBARC, eps_s)


x_match = brentq(lambda x: np.log(abs(r_s(x))) - x, 1, 5)
found = minimize_scalar(lambda x: -channel(r_s(x), r_s(x), x), bounds=(1, 5),
                        method="bounded", options=dict(xatol=1e-9))
assert abs(found.x - x_match) < 1e-4 and abs(found.fun + 1) < 1e-8
print(f"Surface-phonon energy {E_s:.2f} meV, Im eps there {eps_s.imag:.4f}")
print(f"r at matching {r_s(x_match):.3f}, |r| = {abs(r_s(x_match)):.3f}")
print(f"Matching at kappa*d = {x_match:.4f}, kappa = {x_match/GAP:.4f} /nm")
print("kappa*d  single-pass product   T          outgoing intensity F")
for x in (0.5, 1.0, 2.0, x_match, 4.0, 6.0):
    r = r_s(x)
    single = 4 * r.imag ** 2 * np.exp(-2 * x)
    F = 4 * r.imag / abs(1 - r * r * np.exp(-2 * x)) ** 2
    t = channel(r, r, x)
    assert 0 <= t <= 1 + 1e-12
    print(f"{x:6.3f}  {single:12.5g}        {t:10.5g}  {F:10.5g}")
r_m = r_s(x_match)
F_m = 4 * r_m.imag / abs(1 - r_m ** 2 * np.exp(-2 * x_match)) ** 2
assert abs(F_m / (np.exp(x_match) / np.sin(np.angle(r_m))) - 1) < 1e-8
assert 4 * r_s(0.5).imag ** 2 * np.exp(-1.0) > 100

qp, qs, e_peak, t_max, t_min = evanescent_flux(GAP, SIC, SIC)
qp2, qs2, _, t_max2, t_min2 = evanescent_flux(GAP, SIC, SIC, refine=2)
assert abs((qp + qs) / (qp2 + qs2) - 1) < 5e-3
assert min(t_min, t_min2) >= 0 and 0.99 < max(t_max, t_max2) < 1 + 1e-9
q_prop = propagating_flux(GAP)
q_black = const.sigma * (T_HOT ** 4 - T_COLD ** 4)
q_ev = qp2 + qs2
print(f"Largest T on the whole grid: {max(t_max, t_max2):.6f}")
print(f"Evanescent flux p {qp2:.4g} W/m2, s {qs2:.3g} W/m2")
print(f"Total evanescent {q_ev:.4g} W/m2 = {q_ev*1e-4:.3g} W/cm2")
print(f"Grid change of the flux {100*abs((qp+qs)/q_ev-1):.3f} %")
print(f"Spectral peak {e_peak:.2f} meV")
print(f"Propagating flux {q_prop:.3g} W/m2, blackbody {q_black:.4g} W/m2")
print(f"Evanescent / blackbody {q_ev/q_black:.3g}")

# ---- size of neglected effects, with rough inputs
base = qp + qs
SHIFT, A_LAT, THICK, K_TH = 0.3, 0.44, 0.5e-3, 300.0     # meV, nm, m, W/(m K)
P_TORR, N_CM3, M_EFF, BARRIER = 1e-5, 1e16, 0.4, 4.0     # Torr, cm-3, m_e, eV


def change(gap, par1, par2):
    res = evanescent_flux(gap, par1, par2)
    return 100 * ((res[0] + res[1]) / base - 1)


print("Neglected effects (rough inputs):")
print(f" hot plate phonons lowered {SHIFT} meV: flux "
      f"{change(GAP, (E_LO-SHIFT, E_TO-SHIFT, GAMMA), SIC):+.1f} %")
wide = (E_LO, E_TO, 2 * GAMMA)
print(f" damping doubled in both plates: flux {change(GAP, wide, wide):+.1f} %")
print(f" gap smaller by 1 nm: flux {change(GAP-1, SIC, SIC):+.1f} %")
print(f" matching kappa / half the cube-axis zone edge (pi/{A_LAT} nm): {x_match/GAP*A_LAT/np.pi:.4f}")
print(f" temperature drop in {THICK*1e3} mm plate, {K_TH:.0f} W/(m K): "
      f"{q_ev*THICK/K_TH:.3g} K")
m_n2 = 28 * const.atomic_mass
hits = P_TORR * const.torr / np.sqrt(2 * np.pi * m_n2 * const.k * T_COLD)
print(f" nitrogen at {P_TORR:.0e} Torr: {hits*3*const.k*(T_HOT-T_COLD):.2g} W/m2")
w_s = E_s * MEV / const.hbar
d_eps = N_CM3 * 1e6 * const.e ** 2 / (const.epsilon_0 * M_EFF * const.m_e * w_s ** 2)
print(f" free carriers {N_CM3:.0e} /cm3, mass {M_EFF} m_e: |change of eps| at the surface-phonon energy {d_eps:.2g}")
expo = 2 * GAP * 1e-9 * np.sqrt(2 * const.m_e * BARRIER * const.e) / const.hbar
print(f" electron tunnelling at {BARRIER} eV below the barrier top: factor 10^{-expo/np.log(10):.0f}")
print("checks complete")
```

Output:

```
Circuit energy / Theta (quality factor 10000): 1.0000
Noise-current test: k = 3.0 w/c, kappa*d = 1.131
 p: r1 = 2.420+4.439j, r2 = 3.838+5.444j, single-pass 10.06
 p: T direct 0.614177, T formula 0.614177
 p: surface field^2 direct 0.87362, formula 0.87362
 s: r1 = -0.057+0.008j, r2 = -0.063+0.008j, single-pass 2.812e-05
 s: T direct 2.8143e-05, T formula 2.8143e-05
 s: surface field^2 direct 0.011142, formula 0.011142
SiC model (rough): eps_inf 6.7, LO 120.0 meV, TO 98.0 meV, damping 0.6 meV
Plates at 400 K and 300 K, gap 20 nm
Surface-phonon energy 117.37 meV, Im eps there 0.1300
r at matching 0.998+15.388j, |r| = 15.420
Matching at kappa*d = 2.7357, kappa = 0.1368 /nm
kappa*d  single-pass product   T          outgoing intensity F
 0.500           349          0.044496    0.007854
 1.000        128.23           0.11647    0.055919
 2.000        17.348           0.60645      2.1517
 2.736        3.9833                 1      15.453
 4.000       0.31772           0.27283      52.853
 6.000     0.0058192         0.0058024      61.372
Largest T on the whole grid: 1.000000
Evanescent flux p 3.384e+05 W/m2, s 4.23e+03 W/m2
Total evanescent 3.427e+05 W/m2 = 34.3 W/cm2
Grid change of the flux 0.000 %
Spectral peak 117.36 meV
Propagating flux 854 W/m2, blackbody 992.3 W/m2
Evanescent / blackbody 345
Neglected effects (rough inputs):
 hot plate phonons lowered 0.3 meV: flux -6.7 %
 damping doubled in both plates: flux +20.8 %
 gap smaller by 1 nm: flux +10.6 %
 matching kappa / half the cube-axis zone edge (pi/0.44 nm): 0.0192
 temperature drop in 0.5 mm plate, 300 W/(m K): 0.571 K
 nitrogen at 1e-05 Torr: 0.16 W/m2
 free carriers 1e+16 /cm3, mass 0.4 m_e: |change of eps| at the surface-phonon energy 0.0025
 electron tunnelling at 4.0 eV below the barrier top: factor 10^-178
checks complete
```
